# Ring-oscillator slowdown from a pMOS-only threshold drift: a numerical check

```python
"""
Result under test: a balanced CMOS ring oscillator whose edge delays vary as
1/overdrive**ALPHA loses the frequency fraction
    1 - 2/(1 + (1 - DRIFT/OVERDRIVE)**(-ALPHA))
when only the pMOS threshold magnitude grows by DRIFT.
OVERDRIVE = supply minus threshold magnitude (V); DRIFT in V.
Internal units: V, fF, uA, ps.  1 uA/fF = 1e-3 V/ps.
Device parameters are rough values typical of 28 nm-class CMOS logic.
"""
import heapq
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

ALPHA = 1.3
SUPPLY = 0.9
THRESHOLD = 0.3
OVERDRIVE = SUPPLY - THRESHOLD
DRIFT = 0.030
LOAD = 2.0            # fF per node
DRIVE = 50.0          # uA, saturated current at full gate drive
KNEE = 0.4            # V, saturation drain voltage at full gate drive
STAGES = 7
RATE = 1e-3           # V/ps per uA/fF
SHARP = 1e-4          # V, width of a practically abrupt turn-on


def drain_current(gate, drain, threshold, width=SHARP, knee=KNEE):
    """Alpha-power transistor current (uA), all voltages as magnitudes."""
    over = width * np.logaddexp(0.0, (gate - threshold) / width)
    relative = over / OVERDRIVE
    saturation = np.maximum(knee * relative ** (ALPHA / 2), 1e-9)
    u = np.clip(drain / saturation, -1.0, 1.0)
    return DRIVE * relative ** ALPHA * u * (2.0 - np.abs(u))


def edge_delay(threshold, knee=KNEE, strength=1.0):
    """Time (ps) for a step-driven transistor to move its node by half supply."""
    def slowness(drain):
        current = strength * drain_current(SUPPLY, drain, threshold, knee=knee)
        return LOAD / (RATE * current)
    return quad(slowness, SUPPLY / 2, SUPPLY, epsabs=1e-10, epsrel=1e-10)[0]


def logic_ring_period(rise, fall):
    """Period (ps) measured in an event-by-event simulation of the ring."""
    state = [i % 2 for i in range(STAGES)]
    events = []

    def schedule(now, node):
        target = 1 - state[node - 1]
        if target != state[node]:
            heapq.heappush(events, (now + (rise if target else fall),
                                    node, target))

    for node in range(STAGES):
        schedule(0.0, node)
    rising_times = []
    while len(rising_times) < 5:
        now, node, value = heapq.heappop(events)
        state[node] = value
        if node == 0 and value == 1:
            rising_times.append(now)
        schedule(now, (node + 1) % STAGES)
    return rising_times[-1] - rising_times[-2]


def frequency_loss(drift, weight=0.5, exponent=ALPHA):
    """Closed formula; weight = share of rising edges in the fresh period."""
    ratio = (1 - drift / OVERDRIVE) ** (-exponent)
    return 1 - 1 / (1 + weight * (ratio - 1))


# Edge delays by quadrature, ring period by logic simulation
fresh_edge = edge_delay(THRESHOLD)
aged_edge = edge_delay(THRESHOLD + DRIFT)
fresh_period = logic_ring_period(fresh_edge, fresh_edge)
aged_period = logic_ring_period(aged_edge, fresh_edge)
loss = 1 - fresh_period / aged_period
period_gain = aged_period / fresh_period - 1
assert abs(loss - frequency_loss(DRIFT)) < 1e-7
assert abs(loss - 0.033) < 0.0005

# Unequal edges: pMOS with two thirds of the nMOS strength
weak_fresh = edge_delay(THRESHOLD, strength=2 / 3)
weak_aged = edge_delay(THRESHOLD + DRIFT, strength=2 / 3)
rise_share = weak_fresh / (weak_fresh + fresh_edge)
uneven_loss = 1 - (logic_ring_period(weak_fresh, fresh_edge)
                   / logic_ring_period(weak_aged, fresh_edge))
assert abs(uneven_loss - frequency_loss(DRIFT, rise_share)) < 1e-7

# With a saturation voltage that falls with overdrive, as in drain_current,
# leaving saturation before half supply weakens the dependence on overdrive
late_knee = 0.6
late_ratio = (edge_delay(THRESHOLD + DRIFT, knee=late_knee)
              / edge_delay(THRESHOLD, knee=late_knee))
assert 1 < late_ratio < aged_edge / fresh_edge - 1e-3
late_loss = 1 - 2 / (1 + late_ratio)

# Second-order expansions checked symbolically
x, a = sp.symbols("x a", positive=True)
ratio_symbol = (1 - x) ** (-a)


def taylor_two(expression):
    return sum(sp.diff(expression, x, k).subs(x, 0) * x ** k / sp.factorial(k)
               for k in range(3))


loss_series = a * x / 2 + a * x ** 2 / 4
gain_series = a * x / 2 + a * (a + 1) * x ** 2 / 4
assert sp.simplify(taylor_two(1 - 2 / (1 + ratio_symbol)) - loss_series) == 0
assert sp.simplify(taylor_two((ratio_symbol - 1) / 2) - gain_series) == 0
numbers = {a: ALPHA, x: DRIFT / OVERDRIVE}
linear_loss = ALPHA * DRIFT / (2 * OVERDRIVE)
loss_second = float(loss_series.subs(numbers))
gain_second = float(gain_series.subs(numbers))

# Transient integration of the coupled node voltages, all cases at once
temperature = 398.15
slope_factor = 1.3
thermal_width = (ALPHA * slope_factor * const.k * temperature / const.e)
miller = 0.1          # fF between input and output of each inverter
# columns: pMOS drift, nMOS drift, turn-on width, gate-drain capacitance
cases = np.array([
    [0, 0, SHARP, 0], [DRIFT, 0, SHARP, 0],
    [0, DRIFT, SHARP, 0], [DRIFT, DRIFT, SHARP, 0],
    [0, 0, thermal_width, 0], [DRIFT, 0, thermal_width, 0],
    [0, 0, SHARP, miller], [DRIFT, 0, SHARP, miller]])
threshold_p = THRESHOLD + cases[:, 0:1]
threshold_n = THRESHOLD + cases[:, 1:2]
widths = cases[:, 2:3]
identity = np.eye(STAGES)
neighbours = np.roll(identity, 1, axis=0) + np.roll(identity, -1, axis=0)
inverse_capacitance = np.array([
    np.linalg.inv((LOAD + 2 * c) * identity - c * neighbours)
    for c in cases[:, 3]])
previous = np.arange(STAGES) - 1


def voltage_rate(volts):
    gate = volts[:, previous]
    up = drain_current(SUPPLY - gate, SUPPLY - volts, threshold_p, widths)
    down = drain_current(gate, volts, threshold_n, widths)
    return RATE * np.matmul(inverse_capacitance, (up - down)[:, :, None])[:, :, 0]


def transient_periods(step, duration=2400.0):
    volts = np.tile(SUPPLY * (np.arange(STAGES) % 2), (len(cases), 1))
    count = int(round(duration / step))
    trace = np.empty((count + 1, len(cases)))
    trace[0] = volts[:, 0]
    for k in range(count):
        k1 = voltage_rate(volts)
        k2 = voltage_rate(volts + step / 2 * k1)
        k3 = voltage_rate(volts + step / 2 * k2)
        k4 = voltage_rate(volts + step * k3)
        volts = volts + step / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        trace[k + 1] = volts[:, 0]
    periods = []
    for column in trace.T:
        y = column - SUPPLY / 2
        i = np.where((y[:-1] < 0) & (y[1:] >= 0))[0]
        crossing = step * (i - y[i] / (y[i + 1] - y[i]))
        spacing = np.diff(crossing)
        assert len(spacing) >= 3
        assert abs(spacing[-1] / spacing[-2] - 1) < 5e-5   # settled
        periods.append(spacing[-2:].mean())
    return np.array(periods)


coarse = transient_periods(0.4)
fine = transient_periods(0.2)
slope_loss = 1 - fine[0] / fine[1]
slope_loss_coarse = 1 - coarse[0] / coarse[1]
nmos_loss = 1 - fine[0] / fine[2]
both_loss = 1 - fine[0] / fine[3]
thermal_loss = 1 - fine[4] / fine[5]
miller_loss = 1 - fine[6] / fine[7]
assert abs(slope_loss - slope_loss_coarse) < 5e-5
assert abs(slope_loss - nmos_loss) < 5e-5              # mirror symmetry
# the remainder is second order in the drift, hence the 15 percent allowance
log_single, log_both = np.log(fine[1] / fine[0]), np.log(fine[3] / fine[0])
assert abs(log_both / (2 * log_single) - 1) < 0.15
assert abs(slope_loss - loss) < 0.015                  # same size as estimate

# Sizes of further neglected effects, from chosen perturbations
mobility_period = logic_ring_period(
    edge_delay(THRESHOLD + DRIFT, strength=0.99), fresh_edge)
mobility_loss = 1 - fresh_period / mobility_period
recovered_loss = frequency_loss(0.8 * DRIFT)
nmos_drift = 0.005
two_drift_period = logic_ring_period(aged_edge,
                                     edge_delay(THRESHOLD + nmos_drift))
two_drift_loss = 1 - fresh_period / two_drift_period
low_exponent = frequency_loss(DRIFT, exponent=ALPHA - 0.1)
high_exponent = frequency_loss(DRIFT, exponent=ALPHA + 0.1)
supply_loss = 1 - (1 - 0.01 * SUPPLY / OVERDRIVE) ** ALPHA / 0.99
oxide_nm = 1.2
oxide_capacitance = 3.9 * const.epsilon_0 / (oxide_nm * 1e-9)   # F/m2
sheet_density = oxide_capacitance * DRIFT / const.e * 1e-4      # 1/cm2
gate_area_cm2 = 100e-7 * 30e-7
leak_density = 1.0                                              # A/cm2
leak_ratio = leak_density * gate_area_cm2 / (DRIVE * 1e-6)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Supply", SUPPLY, "V", 2)
show("Fresh threshold magnitude", THRESHOLD, "V", 2)
show("Fresh overdrive", OVERDRIVE, "V", 2)
show("pMOS drift", 1e3 * DRIFT, "mV", 0)
show("Delay exponent", ALPHA, "(no unit)", 1)
print(f"Stages: {STAGES}")
show("Load per node", LOAD, "fF", 1)
show("Drive current", DRIVE, "uA", 0)
show("Saturation drain voltage", KNEE, "V", 1)
show("Fresh edge delay", fresh_edge, "ps")
show("Aged rising-edge delay", aged_edge, "ps")
show("Rising-edge delay ratio", aged_edge / fresh_edge, "(no unit)", 5)
show("Fresh period", fresh_period, "ps", 2)
show("Aged period", aged_period, "ps", 2)
show("Fresh frequency", 1e3 / fresh_period, "GHz", 4)
show("Aged frequency", 1e3 / aged_period, "GHz", 4)
show("Frequency loss, logic ring", 100 * loss, "%")
show("Frequency loss, closed formula", 100 * frequency_loss(DRIFT), "%")
show("Period gain", 100 * period_gain, "%")
show("Linear estimate", 100 * linear_loss, "%")
show("Second-order frequency loss", 100 * loss_second, "%")
show("Second-order period gain", 100 * gain_second, "%")
show("Equivalent oxide thickness", oxide_nm, "nm", 1)
print(f"Interface sheet density for the drift: {sheet_density:.2e} 1/cm2")
show("Transient ring, fresh period", fine[0], "ps", 2)
show("Transient ring, pMOS-aged period", fine[1], "ps", 2)
show("Transient loss, pMOS drift only", 100 * slope_loss, "%")
show("Transient loss, nMOS drift only", 100 * nmos_loss, "%")
show("Transient loss, both drift", 100 * both_loss, "%")
show("Shift of pMOS loss on halving time step",
     100 * (slope_loss - slope_loss_coarse), "percentage points", 5)
show("Temperature of smooth turn-on case", temperature, "K", 2)
show("Subthreshold slope factor", slope_factor, "(no unit)", 1)
show("Transient loss with smooth turn-on", 100 * thermal_loss, "%")
show("Gate-drain capacitance", miller, "fF", 1)
show("Transient loss with gate-drain capacitance", 100 * miller_loss, "%")
show("Late-saturation drain voltage", late_knee, "V", 1)
show("Loss with late-saturation voltage", 100 * late_loss, "%")
show("Rising share of period, weak pMOS", rise_share, "(no unit)", 2)
show("Loss with weak pMOS", 100 * uneven_loss, "%")
show("Loss with extra 1 % pMOS drive loss", 100 * mobility_loss, "%")
show("Loss after one fifth of drift recovers", 100 * recovered_loss, "%")
show("Added nMOS drift", 1e3 * nmos_drift, "mV", 0)
show("Loss with added nMOS drift", 100 * two_drift_loss, "%")
show("Loss with exponent lower by 0.1", 100 * low_exponent, "%")
show("Loss with exponent higher by 0.1", 100 * high_exponent, "%")
show("Loss from 1 % lower supply, no drift", 100 * supply_loss, "%")
show("Assumed gate leakage density", leak_density, "A/cm2", 1)
print(f"Gate leakage over drive current: {leak_ratio:.1e} (no unit)")
print("verified")
```

Running it gives:

```
Supply: 0.90 V
Fresh threshold magnitude: 0.30 V
Fresh overdrive: 0.60 V
pMOS drift: 30 mV
Delay exponent: 1.3 (no unit)
Stages: 7
Load per node: 2.0 fF
Drive current: 50 uA
Saturation drain voltage: 0.4 V
Fresh edge delay: 18.000 ps
Aged rising-edge delay: 19.241 ps
Rising-edge delay ratio: 1.06895 (no unit)
Fresh period: 252.00 ps
Aged period: 260.69 ps
Fresh frequency: 3.9683 GHz
Aged frequency: 3.8360 GHz
Frequency loss, logic ring: 3.333 %
Frequency loss, closed formula: 3.333 %
Period gain: 3.448 %
Linear estimate: 3.250 %
Second-order frequency loss: 3.331 %
Second-order period gain: 3.437 %
Equivalent oxide thickness: 1.2 nm
Interface sheet density for the drift: 5.39e+11 1/cm2
Transient ring, fresh period: 392.51 ps
Transient ring, pMOS-aged period: 409.06 ps
Transient loss, pMOS drift only: 4.046 %
Transient loss, nMOS drift only: 4.046 %
Transient loss, both drift: 7.924 %
Shift of pMOS loss on halving time step: -0.00000 percentage points
Temperature of smooth turn-on case: 398.15 K
Subthreshold slope factor: 1.3 (no unit)
Transient loss with smooth turn-on: 3.972 %
Gate-drain capacitance: 0.1 fF
Transient loss with gate-drain capacitance: 4.058 %
Late-saturation drain voltage: 0.6 V
Loss with late-saturation voltage: 3.224 %
Rising share of period, weak pMOS: 0.60 (no unit)
Loss with weak pMOS: 3.973 %
Loss with extra 1 % pMOS drive loss: 3.835 %
Loss after one fifth of drift recovers: 2.653 %
Added nMOS drift: 5 mV
Loss with added nMOS drift: 3.841 %
Loss with exponent lower by 0.1: 3.077 %
Loss with exponent higher by 0.1: 3.589 %
Loss from 1 % lower supply, no drift: 0.955 %
Assumed gate leakage density: 1.0 A/cm2
Gate leakage over drive current: 6.0e-07 (no unit)
verified
```
